# Why closed-shell dipole moments have almost no picture-change error: test program

```python
"""
Picture change of the dipole operator for one Kramers pair in a local potential.

Result under test: the exact two-component transform of z is
    z' = z + (p x sigma)_z/(4 c^2) + (spin-free part) (dV/dz)/(8 c^4) + ...
so in the limit of a complete basis a spin-paired state has no c^-2
picture-change error in z, and in a local potential the c^-4 error cancels
as well. An operator O with a nonzero
Laplacian does have a c^-2 error, -<Laplacian O>/(8 c^2).

Symbols: hbar = m = e = 1, length unit l, energy unit hbar^2/(m l^2).
V = -sum A exp(-b |r - z0 e_z|^2); c = speed of light in model units.
Error = <phi|O|phi> - <psi|O|psi>, phi two-component, psi four-component.
Basis: axial oscillator functions (k, n) with j_z = 1/2, which means
spin up with m = 0 and spin down with m = 1. In this basis sigma.p = i G
with G real; the factor i is absorbed in the small component.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const

WELLS = [(12.0, 1.0 / 24.0, 0.0), (3.0, 0.25, 2.0)]   # A, b, z0
BASIS_FREQ, BASIS_CENTRE, QUAD = 1.4, 1.1, 70


def z_function(func, size):
    """Matrix of func(z) by Gauss quadrature in the oscillator basis."""
    off = np.sqrt(np.arange(1, QUAD) / 2.0)
    q, u = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    z = BASIS_CENTRE + q / np.sqrt(BASIS_FREQ)
    return ((u * func(z)) @ u.T)[:size, :size]


def rho_function(func, m, size):
    """Matrix of func(rho^2) for angular momentum m >= 0."""
    k = np.arange(QUAD)
    off = np.sqrt((k[:-1] + 1.0) * (k[:-1] + m + 1.0))
    mat = np.diag(2.0 * k + m + 1.0) + np.diag(off, 1) + np.diag(off, -1)
    s, u = np.linalg.eigh(mat)
    return ((u * func(s / BASIS_FREQ)) @ u.T)[:size, :size]


def local_operator(terms, nk, nz):
    """Sum of f(rho^2) g(z) on both spin components."""
    dim = nk * nz
    out = np.zeros((2 * dim, 2 * dim))
    for f, g in terms:
        gz = z_function(g, nz)
        for m in (0, 1):
            part = slice(m * dim, (m + 1) * dim)
            out[part, part] += np.kron(rho_function(f, m, nk), gz)
    return out


def one(x):
    return np.ones_like(x)


V_TERMS = [(lambda s, b=b: np.exp(-b * s),
            lambda z, A=A, b=b, z0=z0: -A * np.exp(-b * (z - z0)**2))
           for A, b, z0 in WELLS]
FORCE_TERMS = [(lambda s, b=b: np.exp(-b * s),
                lambda z, A=A, b=b, z0=z0:
                2 * A * b * (z - z0) * np.exp(-b * (z - z0)**2))
               for A, b, z0 in WELLS]
Z_TERMS = [(one, lambda z: z)]
R2_TERMS = [(lambda s: s, one), (one, lambda z: z**2)]
QUAD_TERMS = [(lambda s: -s, one), (one, lambda z: 2 * z**2)]


def momentum_parts(nk, nz):
    """p_x + i p_y = i B (from m=0 to m=1) and p_z = i D."""
    k = np.arange(nk)
    B = np.diag(np.sqrt(k + 1.0)) - np.diag(np.sqrt(k[1:]), 1)
    off = np.sqrt(np.arange(1, nz) / 2.0)
    D = np.diag(off, -1) - np.diag(off, 1)
    return np.sqrt(BASIS_FREQ) * B, np.sqrt(BASIS_FREQ) * D


class Model:
    def __init__(self, nk, nz):
        self.nk, self.nz = nk, nz
        B, D = momentum_parts(nk + 2, nz + 2)
        ik, iz = np.eye(nk + 1, nk), np.eye(nz + 1, nz)
        b_up = B[:nk + 1, :nk]
        b_down = B.T[:nk + 1, :nk]
        d = D[:nz + 1, :nz]
        self.G = np.block([[np.kron(ik, d), -np.kron(b_down, iz)],
                           [np.kron(b_up, iz), -np.kron(ik, d)]])
        bs = np.kron(B[:nk, :nk], np.eye(nz))
        zero = np.zeros_like(bs)
        self.p_cross_sigma = np.block([[zero, -bs.T], [-bs, zero]])
        self.V = self.pair(V_TERMS)
        self.z = self.pair(Z_TERMS)
        self.force = local_operator(FORCE_TERMS, nk, nz)

    def pair(self, terms):
        """Operator in the large and in the small component space."""
        return (local_operator(terms, self.nk, self.nz),
                local_operator(terms, self.nk + 1, self.nz + 1))

    def nonrelativistic(self):
        e, v = eigh(0.5 * self.G.T @ self.G + self.V[0],
                    subset_by_index=[0, 0])
        return e[0], v[:, 0]

    def solve(self, c):
        nl = self.G.shape[1]
        ns = self.G.shape[0]
        h = np.block([[self.V[0], c * self.G.T],
                      [c * self.G, self.V[1] - 2 * c**2 * np.eye(ns)]])
        e, v = eigh(h)
        e, v = e[-nl:], v[:, -nl:]          # electronic solutions
        large, small = v[:nl], v[nl:]
        X = np.linalg.solve(large.T, small.T).T
        r, u = np.linalg.eigh(np.eye(nl) + X.T @ X)
        phi = (u * np.sqrt(r)) @ (u.T @ large[:, 0])
        inv_root = (u / np.sqrt(r)) @ u.T
        return dict(E=e[0], L=large[:, 0], S=small[:, 0], phi=phi,
                    X=X, inv_root=inv_root)


def dirac_mean(sol, op):
    return sol['L'] @ op[0] @ sol['L'] + sol['S'] @ op[1] @ sol['S']


def picture_error(sol, op):
    return sol['phi'] @ op[0] @ sol['phi'] - dirac_mean(sol, op)


model = Model(11, 24)
e_nr, psi_nr = model.nonrelativistic()
z_nr = psi_nr @ model.z[0] @ psi_nr
mean_force = psi_nr @ model.force @ psi_nr
rms_force = np.linalg.norm(model.force @ psi_nr)
assert abs(mean_force) < 1e-5 * rms_force

speeds = [5.0, 10.0, 20.0, 40.0]
sols = {c: model.solve(c) for c in speeds}
for s in sols.values():
    assert abs(s['phi'] @ s['phi'] - 1) < 1e-9

# Operator test: exact transform of z against the two expansion terms,
# on low basis functions where truncation of the basis is harmless.
c_big = 40.0
s = sols[c_big]
change = (s['inv_root'] @ (model.z[0] + s['X'].T @ model.z[1] @ s['X'])
          @ s['inv_root'] - model.z[0])
dim = model.nk * model.nz
low = np.array([k * model.nz + n for k in range(3) for n in range(4)])
spin_exact = c_big**2 * change[np.ix_(low + dim, low)]
spin_formula = model.p_cross_sigma[np.ix_(low + dim, low)] / 4
free_exact = c_big**4 * change[np.ix_(low, low)]
free_formula = model.force[np.ix_(low, low)] / 8
dev_spin = np.abs(spin_exact - spin_formula).max() / np.abs(spin_formula).max()
dev_free = np.abs(free_exact - free_formula).max() / np.abs(free_formula).max()
# Neglected higher terms are of relative size p^2/c^2, below one per cent
# times a factor of order one for these functions.
assert dev_spin < 0.02
assert dev_free < 0.05

# State test: errors of z, r^2 and the traceless quadrupole.
r2, quadrupole = model.pair(R2_TERMS), model.pair(QUAD_TERMS)
err_z = {c: picture_error(sols[c], model.z) for c in speeds}
err_r2 = {c: picture_error(sols[c], r2) for c in speeds}
err_q = {c: picture_error(sols[c], quadrupole) for c in speeds}
assert abs(err_r2[20.0] * 20.0**2 / (-0.75) - 1) < 0.03
assert abs(err_q[20.0]) < 0.03 * abs(err_r2[20.0])
power = np.log2(abs(err_z[10.0] / err_z[20.0]))
assert power > 5.0                           # faster than c^-4
assert 20.0**4 * abs(err_z[20.0]) < 0.03 * rms_force / 8

# The relativistic change of the orbital itself must scale as c^-2.
shift = {c: dirac_mean(sols[c], model.z) - z_nr for c in speeds}
shift_power = np.log2(abs(shift[10.0] / shift[20.0]))
assert abs(shift_power - 2) < 0.2

# Basis test for the small error at c = 10.
small_model = Model(9, 20)
err_small_basis = picture_error(small_model.solve(10.0), small_model.z)
assert abs(err_small_basis / err_z[10.0] - 1) < 0.1

c0 = 10.0
s0 = sols[c0]
spin_term = s0['phi'] @ model.p_cross_sigma @ s0['phi'] / (4 * c0**2)
down_weight = np.sum(s0['phi'][dim:]**2)
compton = const.hbar / (const.m_e * const.c)
length = c0 * compton
debye = 1e-21 / const.c
to_debye = const.e * length / debye

for i, (A, b, z0) in enumerate(WELLS, 1):
    print(f"well {i}: depth {A:.1f} hbar^2/(m l^2), "
          f"exponent {b:.5f} l^-2, centre {z0:.1f} l")
print(f"nonrelativistic energy: {e_nr:.6f} hbar^2/(m l^2)")
print(f"nonrelativistic <z>: {z_nr:.6f} l")
print(f"nonrelativistic mean dV/dz: {mean_force:.1e} hbar^2/(m l^3)")
print(f"nonrelativistic rms dV/dz: {rms_force:.4f} hbar^2/(m l^3)")
print(f"operator test at c = {c_big:.0f} hbar/(m l):")
print(f"  relative deviation, c^-2 spin term: {dev_spin:.2e} (no unit)")
print(f"  relative deviation, c^-4 force term: {dev_free:.2e} (no unit)")
for c in speeds:
    print(f"c = {c:.0f} hbar/(m l):")
    print(f"  Dirac <z> minus nonrelativistic <z>: {shift[c]:.4e} l")
    print(f"  picture-change error of z: {err_z[c]:.3e} l")
    print(f"  picture-change error of r^2: {err_r2[c]:.4e} l^2")
    print(f"  c^2 times error of r^2: {c**2 * err_r2[c]:.4f} (hbar/m)^2")
    print(f"  error of 2z^2-x^2-y^2: {err_q[c]:.3e} l^2")
print(f"falling power of error of z, c 10 to 20: {power:.2f} (no unit)")
print(f"falling power of shift of <z>, c 10 to 20: {shift_power:.2f} (no unit)")
print(f"c = 10, Dirac energy less m c^2: {s0['E']:.6f} hbar^2/(m l^2)")
print(f"c = 10, Dirac <z>: {dirac_mean(s0, model.z):.6f} l")
print(f"c = 10, <(p x sigma)_z>/(4c^2) in phi: {spin_term:.3e} l")
print(f"c = 10, spin-down weight in phi: {down_weight:.3e} (no unit)")
print(f"c = 10, error of z in smaller basis: {err_small_basis:.3e} l")
print(f"c = 10, length unit l: {length * 1e12:.4f} pm")
print(f"c = 10, pair dipole relativistic shift: {-2 * shift[c0]:.4e} e l")
print(f"  the same: {-2 * shift[c0] * to_debye:.4e} D")
print(f"c = 10, pair dipole picture-change error: {-2 * err_z[c0]:.3e} e l")
print(f"  the same: {-2 * err_z[c0] * to_debye:.3e} D")
print("no test failed")
```

Running it gives:

```
well 1: depth 12.0 hbar^2/(m l^2), exponent 0.04167 l^-2, centre 0.0 l
well 2: depth 3.0 hbar^2/(m l^2), exponent 0.25000 l^-2, centre 2.0 l
nonrelativistic energy: -11.903049 hbar^2/(m l^2)
nonrelativistic <z>: 0.890225 l
nonrelativistic mean dV/dz: 6.9e-12 hbar^2/(m l^3)
nonrelativistic rms dV/dz: 0.8335 hbar^2/(m l^3)
operator test at c = 40 hbar/(m l):
  relative deviation, c^-2 spin term: 7.48e-03 (no unit)
  relative deviation, c^-4 force term: 5.36e-03 (no unit)
c = 5 hbar/(m l):
  Dirac <z> minus nonrelativistic <z>: 1.9152e-03 l
  picture-change error of z: -3.067e-06 l
  picture-change error of r^2: -2.8396e-02 l^2
  c^2 times error of r^2: -0.7099 (hbar/m)^2
  error of 2z^2-x^2-y^2: -6.879e-05 l^2
c = 10 hbar/(m l):
  Dirac <z> minus nonrelativistic <z>: 4.8335e-04 l
  picture-change error of z: -5.268e-08 l
  picture-change error of r^2: -7.3904e-03 l^2
  c^2 times error of r^2: -0.7390 (hbar/m)^2
  error of 2z^2-x^2-y^2: -4.691e-06 l^2
c = 20 hbar/(m l):
  Dirac <z> minus nonrelativistic <z>: 1.2112e-04 l
  picture-change error of z: -8.455e-10 l
  picture-change error of r^2: -1.8680e-03 l^2
  c^2 times error of r^2: -0.7472 (hbar/m)^2
  error of 2z^2-x^2-y^2: -3.013e-07 l^2
c = 40 hbar/(m l):
  Dirac <z> minus nonrelativistic <z>: 3.0299e-05 l
  picture-change error of z: -1.330e-11 l
  picture-change error of r^2: -4.6831e-04 l^2
  c^2 times error of r^2: -0.7493 (hbar/m)^2
  error of 2z^2-x^2-y^2: -1.897e-08 l^2
falling power of error of z, c 10 to 20: 5.96 (no unit)
falling power of shift of <z>, c 10 to 20: 2.00 (no unit)
c = 10, Dirac energy less m c^2: -11.904540 hbar^2/(m l^2)
c = 10, Dirac <z>: 0.890708 l
c = 10, <(p x sigma)_z>/(4c^2) in phi: 4.526e-09 l
c = 10, spin-down weight in phi: 3.689e-08 (no unit)
c = 10, error of z in smaller basis: -5.268e-08 l
c = 10, length unit l: 3.8616 pm
c = 10, pair dipole relativistic shift: -9.6670e-04 e l
  the same: -1.7930e-04 D
c = 10, pair dipole picture-change error: 1.054e-07 e l
  the same: 1.954e-08 D
no test failed
```
